# Intervalley couplings of a phosphorus donor in silicon from its 1s levels: a numerical check

```python
# RESULT UNDER TEST: six donor 1s valley states in silicon have diagonal energy E0,
# opposite-valley coupling Vg and perpendicular-valley coupling Vf, with
#   E0 = (A1 + 3 T2 + 2 E)/6, Vg = (A1 - 3 T2 + 2 E)/6, Vf = (A1 - E)/6.
# A1, T2, E are level energies from the conduction edge (negative = bound), in meV.
# Lengths are in nm. Phases of valley states follow from tetrahedral operations.
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh

def recover(a1, t2, e):
    return np.array([(a1 + 3*t2 + 2*e)/6, (a1 - 3*t2 + 2*e)/6, (a1 - e)/6])

levels = np.array([-45.6, -33.9, -32.6])
E0, Vg, Vf = recover(*levels)

# Tetrahedral group: signed permutations that preserve the product xyz.
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            R = np.zeros((3, 3), dtype=int)
            for row in range(3):
                R[row, perm[row]] = signs[row]
            group.append(R)
assert len(group) == 24
valleys = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                    [0, -1, 0], [0, 0, 1], [0, 0, -1]])

def valley_permutation(R):
    return np.array([[float(np.array_equal(R @ v, w)) for v in valleys]
                     for w in valleys])

reps = [valley_permutation(R) for R in group]

# Count independent invariant matrices from the projector onto the commutant.
commutant = sum(np.kron(D, D) for D in reps)/24
n_constants = np.linalg.matrix_rank(commutant, tol=1e-9)
assert n_constants == 3

# Build H from symmetry projectors, without using the recovery formulas.
def character_E(R):
    det, trace = round(np.linalg.det(R)), int(np.trace(R))
    if det < 0:
        return 0
    return {3: 2, 0: -1, -1: 2}[trace]

P_A1 = sum(reps)/24
P_T2 = 3*sum(np.trace(R)*D for R, D in zip(group, reps))/24
P_E = 2*sum(character_E(R)*D for R, D in zip(group, reps))/24
projectors = [P_A1, P_T2, P_E]
assert np.allclose(sum(projectors), np.eye(6))
assert np.allclose([np.trace(P) for P in projectors], [1, 3, 2])
H_projected = sum(en*P for en, P in zip(levels, projectors))
assert np.allclose([H_projected[0, 0], H_projected[0, 1], H_projected[0, 2]],
                   [E0, Vg, Vf], atol=1e-10)

# Build H from valley geometry and diagonalize it.
H = np.zeros((6, 6))
for i, v in enumerate(valleys):
    for j, w in enumerate(valleys):
        H[i, j] = {1: E0, -1: Vg, 0: Vf}[int(v @ w)]
eigenvalues, eigenvectors = np.linalg.eigh(H)
assert np.allclose(eigenvalues, np.repeat(levels, [1, 3, 2]), atol=1e-10)
for P, cols in zip(projectors, (slice(0, 1), slice(1, 4), slice(4, 6))):
    vectors = eigenvectors[:, cols]
    assert np.allclose(P @ vectors, vectors, atol=1e-9)

# Overlapping valley states: symmetric orthonormalisation keeps the same form.
rng = np.random.default_rng(4)
def symmetric_average(M):
    return sum(D @ M @ D.T for D in reps)/24
noise = rng.normal(size=(6, 6))
S = np.eye(6) + 0.03*symmetric_average(noise + noise.T)
noise = rng.normal(size=(6, 6))
H_raw = H + symmetric_average(noise + noise.T)
s_val, s_vec = np.linalg.eigh(S)
assert s_val.min() > 0
S_inv_half = s_vec @ np.diag(s_val**-0.5) @ s_vec.T
H_orth = S_inv_half @ H_raw @ S_inv_half
gen_values, gen_vectors = eigh(H_raw, S)
gen_levels = []
for P, degeneracy in zip(projectors, (1, 3, 2)):
    orth_vectors = np.linalg.inv(S_inv_half) @ gen_vectors
    weights = np.sum((P @ orth_vectors)**2, axis=0)
    gen_levels.append(np.sum(weights*gen_values)/degeneracy)
assert np.allclose(recover(*gen_levels), H_orth[0, :3], atol=1e-9)

# Pseudopotential test of the symmetry of the silicon conduction Bloch state.
# Form factors in Ry; origin at an atom; wavevectors in 2 pi / lattice constant.
lattice_nm = 0.543
bohr_nm = const.physical_constants['Bohr radius'][0]*1e9
kinetic_Ry = (2*np.pi*bohr_nm/lattice_nm)**2
form_factor = {3: -0.21, 8: 0.04, 11: 0.08}

def silicon_state(kx, cutoff):
    G = np.array([g for g in itertools.product(range(-5, 6), repeat=3)
                  if len({n % 2 for n in g}) == 1 and np.dot(g, g) <= cutoff])
    M = np.zeros((len(G), len(G)), dtype=complex)
    for i, g in enumerate(G):
        for j, h in enumerate(G):
            d = g - h
            strength = form_factor.get(int(d @ d), 0.0)
            M[i, j] = strength*(1 + np.exp(-0.5j*np.pi*d.sum()))/2
        M[i, i] += kinetic_Ry*np.sum((g + np.array([kx, 0, 0]))**2)
    energies, states = np.linalg.eigh(M)
    return G, energies[4], states[:, 4]

bloch_characters = []
for cutoff in (16, 24):
    G, energy, state = silicon_state(0.85, cutoff)
    index = {tuple(g): i for i, g in enumerate(G)}
    for R in group:
        if np.array_equal(R @ valleys[0], valleys[0]):
            mapped = np.zeros_like(state)
            for i, g in enumerate(G):
                mapped[index[tuple(R @ g)]] = state[i]
            bloch_characters.append(np.vdot(state, mapped))
assert len(bloch_characters) == 8
assert np.allclose(bloch_characters, 1, atol=1e-7)
assert energy < silicon_state(0.0, 24)[1]
assert energy < silicon_state(1.0, 24)[1]

# Single-valley effective-mass donor in an anisotropic Gaussian basis.
hb2_2m = const.hbar**2/(2*const.m_e)/const.e*1e21
coulomb = const.e/(4*np.pi*const.epsilon_0)*1e12
nodes, node_weights = np.polynomial.legendre.leggauss(48)
nodes, node_weights = (nodes + 1)/2, node_weights/2

def donor(m_t, m_l, permittivity, count, aspects):
    exponents = np.geomspace(0.002, 50, count)
    alpha = np.repeat(exponents, len(aspects))
    beta = alpha*np.tile(aspects, count)
    A, B = alpha[:, None] + alpha, beta[:, None] + beta
    overlap = np.pi**1.5/(A*np.sqrt(B))
    kinetic = hb2_2m*overlap*(4*np.outer(alpha, alpha)/(A*m_t)
                             + 2*np.outer(beta, beta)/(B*m_l))
    inverse_r = 2*np.pi*sum(w/(A + (B - A)*x*x)
                            for x, w in zip(nodes, node_weights))
    norm = 1/np.sqrt(np.diag(overlap))
    scale = np.outer(norm, norm)
    val, vec = np.linalg.eigh(overlap*scale)
    keep = val > 1e-9
    X = vec[:, keep]/np.sqrt(val[keep])
    hamiltonian = (kinetic - coulomb/permittivity*inverse_r)*scale
    energies, coeff = np.linalg.eigh(X.T @ hamiltonian @ X)
    at_origin = norm @ X @ coeff[:, :2]
    return energies[:2], (at_origin[1]/at_origin[0])**2

# The isotropic case must reproduce hydrogenic energies and contact densities.
m_t, m_l, eps_r = 0.19, 0.92, 11.4
iso_mass = 0.26
iso_E, iso_ratio = donor(iso_mass, iso_mass, eps_r, 14, (1, 1.8, 3.2, 6))
rydberg = const.physical_constants['Rydberg constant times hc in eV'][0]*1000
iso_rydberg = rydberg*iso_mass/eps_r**2
assert np.allclose(iso_E, [-iso_rydberg, -iso_rydberg/4], rtol=2e-3)
assert abs(iso_ratio - 1/8) < 0.003
small_E, small_ratio = donor(m_t, m_l, eps_r, 10, (1, 2.5, 6))
emt_E, contact_ratio = donor(m_t, m_l, eps_r, 14, (1, 1.8, 3.2, 6))
basis_shift = emt_E[0] - small_E[0]
assert abs(basis_shift) < 0.1
assert abs(emt_E[1] - small_E[1]) < 0.1
eps_alt = 11.7
emt_alt = donor(m_t, m_l, eps_alt, 14, (1, 1.8, 3.2, 6))[0][0]
A1_shift = levels[0] - emt_E[0]
mixing_shift = -A1_shift**2*contact_ratio/(emt_E[1] - emt_E[0])

# Rounding of each input by up to half its last digit.
half_digit = 0.05
corners = [recover(*(levels + half_digit*np.array(s)))
           for s in itertools.product((-1, 1), repeat=3)]
rounding = np.max(np.abs(np.array(corners) - [E0, Vg, Vf]), axis=0)

# Strain displaces the z valleys relative to the other four, at fixed mean energy.
deformation_eV, strain = 9.0, 1e-4
valley_shift = deformation_eV*1000*strain
strain_term = np.diag(valley_shift*(valleys[:, 2]**2 - 1/3))
strained = np.linalg.eigvalsh(H + strain_term)
max_strain_change = np.max(np.abs(strained - eigenvalues))

# Relative occupation of the 1s manifold for a neutral donor.
kB = const.k/const.e*1000
def A1_share(T):
    weights = np.exp(-(eigenvalues - eigenvalues[0])/(kB*T))
    return weights[0]/weights.sum()

for name, value in zip(('A1', 'T2', 'E'), levels):
    print(f'Input {name} level: {value:.1f} meV')
print(f'Independent symmetry constants: {n_constants}')
print(f'Bloch-state symmetry character: {np.mean(bloch_characters).real:.6f}')
print(f'A1 minus E: {levels[0]-levels[2]:.1f} meV')
print(f'E0 + Vg: {(levels[0]+2*levels[2])/3:.4f} meV')
for name, value, error in zip(('E0', 'Vg', 'Vf'), (E0, Vg, Vf), rounding):
    print(f'{name}: {value:.4f} meV; rounding bound {error:.4f} meV')
print(f'Unweighted mean of three levels: {levels.mean():.4f} meV')
print('Reconstructed six levels:', np.round(eigenvalues, 4), 'meV')
print(f'Transverse mass: {m_t:.2f} m0; longitudinal mass: {m_l:.2f} m0')
print(f'Relative permittivity: {eps_r:.1f}')
print(f'Effective-mass ground level: {emt_E[0]:.2f} meV')
print(f'Basis shift of ground level: {basis_shift:.4f} meV')
print(f'Effective-mass next even level: {emt_E[1]:.2f} meV')
print(f'Ground level at permittivity {eps_alt:.1f}: {emt_alt:.2f} meV')
print(f'E0 minus effective-mass level: {E0-emt_E[0]:.2f} meV')
print(f'Same difference at permittivity {eps_alt:.1f}: {E0-emt_alt:.2f} meV')
print(f'A1 minus effective-mass level: {A1_shift:.2f} meV')
print(f'Contact-density ratio, next/ground: {contact_ratio:.3f}')
print(f'Limit on next-state term alone in A1 shift (contact core): {mixing_shift:.2f} meV')
print(f'One sixth of this next-state limit: {mixing_shift/6:.2f} meV')
print(f'Deformation potential: {deformation_eV:.1f} eV')
print(f'Strain difference: {strain:.1e}')
print(f'Relative valley shift: {valley_shift:.2f} meV')
print('Strained six levels:', np.round(strained, 3), 'meV')
print(f'Largest ordered-level change: {max_strain_change:.3f} meV')
print(f'Unstrained E minus T2: {levels[2]-levels[1]:.1f} meV')
for T in (20, 77, 300):
    print(f'At {T} K: kT = {kB*T:.2f} meV; A1 share = {100*A1_share(T):.2f} %')
print('checks complete')
```

Running it gives:

```
Input A1 level: -45.6 meV
Input T2 level: -33.9 meV
Input E level: -32.6 meV
Independent symmetry constants: 3
Bloch-state symmetry character: 1.000000
A1 minus E: -13.0 meV
E0 + Vg: -36.9333 meV
E0: -35.4167 meV; rounding bound 0.0500 meV
Vg: -1.5167 meV; rounding bound 0.0500 meV
Vf: -2.1667 meV; rounding bound 0.0167 meV
Unweighted mean of three levels: -37.3667 meV
Reconstructed six levels: [-45.6 -33.9 -33.9 -33.9 -32.6 -32.6] meV
Transverse mass: 0.19 m0; longitudinal mass: 0.92 m0
Relative permittivity: 11.4
Effective-mass ground level: -31.23 meV
Basis shift of ground level: -0.0015 meV
Effective-mass next even level: -8.86 meV
Ground level at permittivity 11.7: -29.65 meV
E0 minus effective-mass level: -4.19 meV
Same difference at permittivity 11.7: -5.77 meV
A1 minus effective-mass level: -14.37 meV
Contact-density ratio, next/ground: 0.119
Limit on next-state term alone in A1 shift (contact core): -1.10 meV
One sixth of this next-state limit: -0.18 meV
Deformation potential: 9.0 eV
Strain difference: 1.0e-04
Relative valley shift: 0.90 meV
Strained six levels: [-45.614 -34.2   -34.2   -33.3   -32.9   -32.286] meV
Largest ordered-level change: 0.600 meV
Unstrained E minus T2: 1.3 meV
At 20 K: kT = 1.72 meV; A1 share = 99.56 %
At 77 K: kT = 6.64 meV; A1 share = 55.67 %
At 300 K: kT = 25.85 meV; A1 share = 24.29 %
checks complete
```
